# Dirac-Kohn-Sham equations from a stationary four-current energy functional: verification in Python

```python
"""Dirac-Kohn-Sham equations from a stationary four-current energy functional.

Result under test (Hartree atomic units, electron charge -1):
  [c alpha.p + (beta-1)c^2 + v_s + alpha.A_s] psi_i = eps_i psi_i
  v_s = v + integral n'/|r-r'| + dExc/dn
  A_s = A - (1/c) integral j'/|r-r'| + c dExc/dj
  E = sum eps_i - E_Hartree - integral(n v_xc + j.A_xc/c) + E_xc
n: electron density; j: particle current c psi^+ alpha psi; s = j/c.
E_Hartree contains the charge term and the (negative) current term.
Model: periodic cell, length LENGTH along x and SIDE along y and z.
All fields depend on x only; a uniform background neutralizes the charge.
Model functional: Exc = -CX * integral(n^(4/3) - LAM*|s|^2*n^(-2/3)).
Orbitals are stored as vectors of unit norm on a Fourier grid.
"""
from types import SimpleNamespace
import numpy as np
from scipy.constants import fine_structure, physical_constants
from scipy.integrate import quad

C = 1.0 / fine_structure
HARTREE_EV = physical_constants["Hartree energy in eV"][0]
LENGTH, SIDE = 0.2, 0.05
V0, A0 = 4000.0, 1000.0
NEL = 3
LAM = 0.2
CX = 0.75 * (3.0 / np.pi) ** (1.0 / 3.0)
Q = 2.0 * np.pi / LENGTH

PAULI = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]], complex),
         np.array([[1, 0], [0, -1]], complex)]
ALPHA = [np.kron(PAULI[0], sigma) for sigma in PAULI]
BETA = np.diag([1.0, 1.0, -1.0, -1.0]).astype(complex)


def make_cell(points):
    """Fourier grid, free Dirac operator and periodic Coulomb kernel."""
    half = points // 2
    index = np.arange(points) - half
    x = LENGTH * index / points
    wave = Q * index
    fourier = np.exp(1j * np.outer(x, wave)) / np.sqrt(points)
    momentum = (fourier * wave) @ fourier.conj().T
    green = np.zeros(points)
    green[wave != 0] = 4.0 * np.pi / wave[wave != 0] ** 2
    kernel = ((fourier * green) @ fourier.conj().T).real
    free = C * np.kron(ALPHA[0], momentum)
    free = free + C**2 * np.kron(BETA - np.eye(4), np.eye(points))
    return SimpleNamespace(points=points, x=x, momentum=momentum,
                           kernel=kernel, free=free,
                           dvol=LENGTH * SIDE**2 / points)


def local_operator(scalar, vector):
    """Matrix of scalar + alpha.vector on the grid."""
    matrix = np.kron(np.eye(4), np.diag(scalar)).astype(complex)
    for k in range(3):
        matrix += np.kron(ALPHA[k], np.diag(vector[k]))
    return matrix


def external_fields(cell, v0, a0):
    vector = np.zeros((3, cell.points))
    vector[1] = a0 * np.sin(Q * cell.x)
    return -v0 * np.cos(Q * cell.x), vector


def four_current(cell, orbitals):
    """Density n and scaled current s = j/c."""
    u = orbitals.reshape(4, cell.points, -1)
    n = np.sum(np.abs(u) ** 2, axis=(0, 2)) / cell.dvol
    s = np.array([np.sum(u.conj() * np.einsum("ab,bgi->agi", a, u),
                         axis=(0, 2)).real for a in ALPHA]) / cell.dvol
    return n, s


def interaction_parts(cell, n, s):
    """Charge Hartree, current Hartree and xc energies."""
    charge = 0.5 * cell.dvol * (n @ cell.kernel @ n)
    current = -0.5 * cell.dvol * sum(sk @ cell.kernel @ sk for sk in s)
    s2 = np.sum(s**2, axis=0)
    xc = -CX * cell.dvol * np.sum(n**(4 / 3) - LAM * s2 * n**(-2 / 3))
    return charge, current, xc


def induced_potentials(cell, n, s):
    """Hartree and xc potentials, scalar and vector."""
    s2 = np.sum(s**2, axis=0)
    v_h = cell.kernel @ n
    a_h = -s @ cell.kernel
    v_xc = -CX * (4 / 3 * n**(1 / 3) + 2 / 3 * LAM * s2 * n**(-5 / 3))
    a_xc = 2.0 * CX * LAM * s * n**(-2 / 3)
    return v_h, a_h, v_xc, a_xc


def total_energy(cell, one_body, orbitals):
    """Energy straight from the definition of the functional."""
    one = np.sum(orbitals.conj() * (one_body @ orbitals)).real
    return one + sum(interaction_parts(cell, *four_current(cell, orbitals)))


def solve(cell, v0=V0, a0=A0, induced_vector=True):
    """Self-consistent solution; electron states start at index 2*points."""
    v_ext, a_ext = external_fields(cell, v0, a0)
    one_body = cell.free + local_operator(v_ext, a_ext)
    first = 2 * cell.points
    v_ind, a_ind = np.zeros(cell.points), np.zeros((3, cell.points))
    change = np.inf
    for cycle in range(1, 121):
        h_s = one_body + local_operator(v_ind, a_ind)
        eps, vecs = np.linalg.eigh(h_s)
        occupied = vecs[:, first:first + NEL]
        n, s = four_current(cell, occupied)
        v_h, a_h, v_xc, a_xc = induced_potentials(cell, n, s)
        v_new = v_h + v_xc
        a_new = (a_h + a_xc) if induced_vector else np.zeros_like(a_h)
        change = max(np.max(np.abs(v_new - v_ind)),
                     np.max(np.abs(a_new - a_ind)))
        if change < 1e-7:
            break
        v_ind = v_ind + 0.7 * (v_new - v_ind)
        a_ind = a_ind + 0.7 * (a_new - a_ind)
    assert change < 1e-7, "self-consistency not reached"
    assert eps[first] - eps[first - 1] > C**2, "mass gap closed"
    return SimpleNamespace(eps=eps, vecs=vecs, occ=occupied, n=n, s=s,
                           h_s=h_s, one_body=one_body, first=first,
                           v_ext=v_ext, a_ext=a_ext, cycles=cycle,
                           pots=(v_h, a_h, v_xc, a_xc),
                           energy=total_energy(cell, one_body, occupied))


def rotation_scan(cell, sol, targets, angle=3e-4):
    """Slopes and curvatures of E when occupied orbitals are rotated."""
    slopes, curvatures = [], []
    for i in range(NEL):
        for a in targets:
            for phase in (1.0, 1.0j):
                values = []
                for t in (angle, -angle):
                    trial = sol.occ.copy()
                    trial[:, i] = (np.cos(t) * sol.occ[:, i]
                                   + phase * np.sin(t) * sol.vecs[:, a])
                    values.append(total_energy(cell, sol.one_body, trial))
                slopes.append((values[0] - values[1]) / (2 * angle))
                curvatures.append((values[0] + values[1] - 2 * sol.energy)
                                  / angle**2)
    return np.array(slopes), np.array(curvatures)


cell = make_cell(41)
sol = solve(cell)
n, s = sol.n, sol.s
v_h, a_h, v_xc, a_xc = sol.pots
dvol = cell.dvol

# Periodic kernel: Fourier form against the potential of charged sheets.
def sheet(x):
    return -2 * np.pi * x + 2 * np.pi * x**2 / LENGTH + np.pi * LENGTH / 3

for m in (1, 2, 3):
    integral = 2 * quad(lambda x: sheet(x) * np.cos(m * Q * x),
                        0, LENGTH / 2, epsabs=1e-13)[0]
    assert abs(integral * (m * Q)**2 / (4 * np.pi) - 1) < 1e-7

# Potentials against finite differences at orbitals that are not stationary.
rng = np.random.default_rng(7)
def random_complex(rows):
    return (rng.normal(size=(rows, NEL))
            + 1j * rng.normal(size=(rows, NEL))) / np.sqrt(2 * rows)

f = sol.first
trial = sol.occ + 0.4 * sol.vecs[:, f + NEL:f + NEL + 6] @ random_complex(6)
random_direction = sol.vecs[:, f - 6:f + 9] @ random_complex(15)
trial_n, trial_s = four_current(cell, trial)
tv_h, ta_h, tv_xc, ta_xc = induced_potentials(cell, trial_n, trial_s)
no_scalar, no_vector = np.zeros(cell.points), np.zeros((3, cell.points))
# This direction amplifies the current already present in the trial orbitals.
current_direction = local_operator(no_scalar, trial_s) @ trial
current_direction /= np.linalg.norm(current_direction)

def numeric_slopes(direction, step=1e-4):
    """Finite-difference slopes of charge, current and xc energies."""
    plus, minus = (np.array(interaction_parts(
        cell, *four_current(cell, trial + t * direction)))
        for t in (step, -step))
    return (plus - minus) / (2 * step)

def potential_slope(direction, scalar, vector):
    """Slope predicted by a scalar and a vector potential."""
    operator = local_operator(scalar, vector)
    return 2 * np.sum(direction.conj() * (operator @ trial)).real

for direction in (random_direction, current_direction):
    numeric = numeric_slopes(direction)
    formula = np.array([potential_slope(direction, tv_h, no_vector),
                        potential_slope(direction, no_scalar, ta_h),
                        potential_slope(direction, tv_xc, ta_xc)])
    for exact, predicted in zip(numeric, formula):
        assert abs(predicted - exact) < 1e-5 * max(1, abs(exact))
    assert (abs(np.sum(formula) - np.sum(numeric))
            < 1e-5 * max(1, abs(np.sum(numeric))))

# The loop ends with the current-changing direction: vector parts must matter.
slope_numeric, slope_formula = np.sum(numeric), np.sum(formula)
slope_scalar = potential_slope(current_direction, tv_h + tv_xc, no_vector)
xc_scalar_slope = potential_slope(current_direction, tv_xc, no_vector)
assert abs(slope_scalar - slope_numeric) > 1e-3 * abs(slope_numeric)
assert abs(xc_scalar_slope - numeric[2]) > 1e-3 * abs(numeric[2])

# Stationarity, and the saddle character of the stationary point.
up = range(f + NEL, f + NEL + 8)
down = range(f - 8, f)
slope_up, curve_up = rotation_scan(cell, sol, up)
slope_down, curve_down = rotation_scan(cell, sol, down)
largest_slope = max(np.max(np.abs(slope_up)), np.max(np.abs(slope_down)))
assert largest_slope < 1e-3
assert np.min(curve_up) > 0 and np.max(curve_down) < 0

# Without the induced vector potential the functional is not stationary.
partial = solve(cell, induced_vector=False)
partial_slope = max(np.max(np.abs(rotation_scan(cell, partial, up)[0])),
                    np.max(np.abs(rotation_scan(cell, partial, down)[0])))
assert partial_slope > 0.1

# Total energy: direct expectation values against the eigenvalue expression.
charge_h, current_h, exc = interaction_parts(cell, n, s)
eps_occ = sol.eps[f:f + NEL]
xc_scalar = dvol * np.sum(n * v_xc)
xc_vector = dvol * np.sum(s * a_xc)
energy_dc = (np.sum(eps_occ) - charge_h - current_h
             - xc_scalar - xc_vector + exc)
assert abs(energy_dc - sol.energy) < 1e-5

# Energy derivatives with respect to external field strengths.
h = 5.0
de_dv = (solve(cell, v0=V0 + h).energy - solve(cell, v0=V0 - h).energy) / (2 * h)
de_da = (solve(cell, a0=A0 + h).energy - solve(cell, a0=A0 - h).energy) / (2 * h)
n_response = -dvol * np.sum(n * np.cos(Q * cell.x))
j_response = dvol * np.sum(s[1] * np.sin(Q * cell.x))
assert abs(de_dv - n_response) < 1e-4 * abs(n_response)
assert abs(de_da - j_response) < 1e-4 * abs(j_response)

# Magnetic sign: minimize field energy plus coupling energy over a_y(x).
derivative = (1j * cell.momentum).real
field = np.linalg.lstsq(derivative.T @ derivative / (4 * np.pi),
                        -s[1], rcond=1e-10)[0]
field_minimum = dvol * (np.sum((derivative @ field)**2) / (8 * np.pi)
                        + s[1] @ field)
assert abs(field_minimum - current_h) < 1e-6 * abs(current_h)

# Continuity, symmetry and gauge invariance.
assert np.max(np.abs(s[0])) < 1e-7 * np.max(n)
assert abs(dvol * np.sum(s[1])) < 1e-7
chi = 0.5 * C * np.sin(Q * cell.x)
gradient = np.zeros_like(s)
gradient[0] = 0.5 * C * Q * np.cos(Q * cell.x)
eps_g, vecs_g = np.linalg.eigh(
    sol.h_s + local_operator(no_scalar, gradient))
n_g, s_g = four_current(cell, vecs_g[:, f:f + NEL])
gauge_shift = np.max(np.abs(eps_g[f:f + NEL] - eps_occ))
assert gauge_shift < 1e-5
assert np.max(np.abs(n_g - n)) < 1e-7 * np.max(n)
assert np.max(np.abs(s_g - s)) < 1e-7 * np.max(n)
phased = np.tile(np.exp(-1j * chi / C), 4)[:, None] * sol.occ
overlaps = np.abs(np.sum(vecs_g[:, f:f + NEL].conj() * phased, axis=0))
assert np.max(np.abs(overlaps - 1)) < 1e-7

# Electron orbitals with transverse momentum lie above the occupied ones.
k_side = 2 * np.pi / SIDE
transverse = min(np.linalg.eigvalsh(
    sol.h_s + sign * C * k_side * np.kron(ALPHA[k], np.eye(cell.points)))[f]
    for k, sign in ((1, 1), (1, -1), (2, 1), (2, -1)))
assert transverse > eps_occ[-1]

# Grid convergence.
grid_change = abs(solve(make_cell(61)).energy - sol.energy)
assert grid_change < 1e-4

kinetic = np.sum(sol.occ.conj() * (cell.free @ sol.occ)).real
ext_scalar = dvol * np.sum(n * sol.v_ext)
ext_vector = dvol * np.sum(s * sol.a_ext)

print(f"speed of light c = {C:.6f} a.u.")
print(f"cell length along x = {LENGTH:.3f} bohr")
print(f"cell side along y and z = {SIDE:.3f} bohr")
print(f"wave number q = {Q:.6f} 1/bohr")
print(f"number of electrons = {NEL}")
print(f"scalar amplitude V0 = {V0:.1f} hartree")
print(f"vector amplitude A0 (as alpha.A) = {A0:.1f} hartree")
print(f"exchange coefficient C_x = {CX:.6f} a.u.")
print(f"current coefficient lambda = {LAM:.1f} (dimensionless)")
print(f"grid points = {cell.points}; SCF cycles = {sol.cycles}")
for i, value in enumerate(eps_occ, 1):
    print(f"occupied orbital energy {i} = {value:.4f} hartree")
print(f"lowest empty orbital energy = {sol.eps[f + NEL]:.4f} hartree")
print(f"highest negative-energy level = {sol.eps[f - 1]:.4f} hartree")
print(f"lowest electron level with transverse momentum = {transverse:.4f} hartree")
print(f"maximum density n = {np.max(n):.3f} bohr^-3")
print(f"maximum |j_y|/c = {np.max(np.abs(s[1])):.3f} bohr^-3")
print(f"maximum |v_H| = {np.max(np.abs(v_h)):.4f} hartree")
print(f"maximum |v_xc| = {np.max(np.abs(v_xc)):.4f} hartree")
print(f"maximum |A_H,y| = {np.max(np.abs(a_h[1])):.4f} hartree")
print(f"maximum |A_xc,y| = {np.max(np.abs(a_xc[1])):.4f} hartree")
print(f"kinetic energy T_s = {kinetic:.4f} hartree")
print(f"external scalar energy = {ext_scalar:.4f} hartree")
print(f"external vector energy = {ext_vector:.4f} hartree")
print(f"charge Hartree energy = {charge_h:.4f} hartree")
print(f"current Hartree energy = {current_h:.4f} hartree")
print(f"current energy from field minimum = {field_minimum:.4f} hartree")
print(f"xc energy = {exc:.4f} hartree")
print(f"total energy, direct = {sol.energy:.4f} hartree")
print(f"sum of occupied orbital energies = {np.sum(eps_occ):.4f} hartree")
print(f"integral n v_xc = {xc_scalar:.4f} hartree")
print(f"integral j.A_xc/c = {xc_vector:.4f} hartree")
print(f"total energy, double counting = {energy_dc:.4f} hartree")
print(f"total energy, converted = {sol.energy * HARTREE_EV / 1000:.4f} keV")
print(f"trial slope, finite difference = {slope_numeric:.6f} hartree")
print(f"trial slope, both potentials = {slope_formula:.6f} hartree")
print(f"trial slope, scalar potential only = {slope_scalar:.6f} hartree")
print(f"largest scanned finite-difference slope at solution = {largest_slope:.1e} hartree")
print(f"same, induced A omitted in SCF = {partial_slope:.4f} hartree")
print(f"smallest curvature, empty states = {np.min(curve_up):.2f} hartree")
print(f"largest curvature, negative states = {np.max(curve_down):.2f} hartree")
print(f"dE/dV0, finite difference = {de_dv:.6f} (dimensionless)")
print(f"dE/dV0, from density = {n_response:.6f} (dimensionless)")
print(f"dE/dA0, finite difference = {de_da:.6f} (dimensionless)")
print(f"dE/dA0, from current = {j_response:.6f} (dimensionless)")
print(f"largest gauge shift of levels = {gauge_shift:.1e} hartree")
print(f"energy change with 61 grid points = {grid_change:.1e} hartree")
print("PASS")
```

Printed output:

```
speed of light c = 137.035999 a.u.
cell length along x = 0.200 bohr
cell side along y and z = 0.050 bohr
wave number q = 31.415927 1/bohr
number of electrons = 3
scalar amplitude V0 = 4000.0 hartree
vector amplitude A0 (as alpha.A) = 1000.0 hartree
exchange coefficient C_x = 0.738559 a.u.
current coefficient lambda = 0.2 (dimensionless)
grid points = 41; SCF cycles = 19
occupied orbital energy 1 = -3037.9603 hartree
occupied orbital energy 2 = -2838.1695 hartree
occupied orbital energy 3 = -1247.2466 hartree
lowest empty orbital energy = -1101.2990 hartree
highest negative-energy level = -34529.4743 hartree
lowest electron level with transverse momentum = 3521.3928 hartree
maximum density n = 19852.349 bohr^-3
maximum |j_y|/c = 1890.259 bohr^-3
maximum |v_H| = 136.6724 hartree
maximum |v_xc| = 26.6642 hartree
maximum |A_H,y| = 2.0654 hartree
maximum |A_xc,y| = 1.0017 hartree
kinetic energy T_s = 2212.4950 hartree
external scalar energy = -9543.9104 hartree
external vector energy = -26.7120 hartree
charge Hartree energy = 153.4445 hartree
current Hartree energy = -0.1668 hartree
current energy from field minimum = -0.1668 hartree
xc energy = -53.8532 hartree
total energy, direct = -7258.7030 hartree
sum of occupied orbital energies = -7123.3764 hartree
integral n v_xc = -71.9690 hartree
integral j.A_xc/c = 0.1647 hartree
total energy, double counting = -7258.7030 hartree
total energy, converted = -197.5194 keV
trial slope, finite difference = 33.010690 hartree
trial slope, both potentials = 33.010690 hartree
trial slope, scalar potential only = 37.729928 hartree
largest scanned finite-difference slope at solution = 3.2e-06 hartree
same, induced A omitted in SCF = 0.4746 hartree
smallest curvature, empty states = 290.72 hartree
largest curvature, negative states = -62982.93 hartree
dE/dV0, finite difference = -2.385977 (dimensionless)
dE/dV0, from density = -2.385978 (dimensionless)
dE/dA0, finite difference = -0.026712 (dimensionless)
dE/dA0, from current = -0.026712 (dimensionless)
largest gauge shift of levels = 5.9e-11 hartree
energy change with 61 grid points = 2.3e-09 hartree
PASS
```
